\section*{Density dependence alone does not identify remote phonons in high-k channels}

\section{The argument under review}

The argument runs as follows. A transistor with a high-k gate film has a lower channel mobility than its SiO$_2$ reference. The additional scattering rate, followed against sheet density $n$ at room temperature, fits a remote-phonon calculation. Remote phonons are therefore the cause.

The last step needs a premise that is not supplied: that no static disorder gives the same dependence on $n$. I test it by placing both scatterers in one stack and treating the electrons identically.

\section{One stack, two kinds of source}

I use Hartree atomic units, and $T$ in equations means $k_BT$. The electrons form a thin sheet at depth $z_0$ in Si, with one isotropic subband of mass $m$ and spin-valley factor $g$. Above the Si lie a nonpolar oxide of thickness $t$, a high-k film of thickness $L$ and an ideal metal gate. Scattering is in the Born approximation, and defects are uncorrelated.

For in-plane wavevector $q$, the potential in the high-k film at height $h$ is proportional to
\begin{equation}
u(h)=\frac{\sinh q(L-h)}{\sinh qL},\qquad -\frac{u'(0)}{u(0)}=qc,\quad c=\coth qL .
\end{equation}
Below the film, a source-free potential is $e^{qz}$ in Si and $\cosh qz+(\epsilon_s/\epsilon_{ox})\sinh qz$ in the oxide. At $z=t$ its displacement divided by $q$ and by its potential is
\begin{equation}
\epsilon_b=\epsilon_{ox}\frac{\epsilon_s+\epsilon_{ox}\tanh qt}{\epsilon_{ox}+\epsilon_s\tanh qt}.
\end{equation}

Now ground the oxide/high-k plane and put a unit charge wave on the electron sheet. With $s=2\pi e^{-qz_0}/(\epsilon_sq)$, the potential is $se^{-qz}+Re^{qz}$ just below the Si surface and $a\sinh q(t-z)$ in the oxide. Continuity of potential and displacement gives
\begin{equation}
s+R=a\sinh qt,\qquad \epsilon_s(s-R)=\epsilon_{ox}a\cosh qt .
\end{equation}
Multiplying the first by $\epsilon_s$ and adding removes $R$. The displacement reaching the plane is $qK$, with
\begin{equation}
K=\epsilon_{ox}a=\frac{4\pi\epsilon_{ox}e^{-qz_0}}{q(\epsilon_{ox}\cosh qt+\epsilon_s\sinh qt)} .
\end{equation}
If the plane floats at potential $P$, flux balance reads $qK-q\epsilon_bP=q\epsilon cP$, so
\begin{equation}
P(\epsilon)=\frac{K}{\epsilon c+\epsilon_b}.
\end{equation}
Unit potential on the plane produces $e^{-qz_0}/[\cosh qt+(\epsilon_s/\epsilon_{ox})\sinh qt]=qK/4\pi$ at the electrons. Their self-interaction is thus the grounded value $G_g$ plus the effect of $P$:
\begin{equation}
G(\epsilon)=G_g+\frac{q}{4\pi}\frac{K^2}{\epsilon c+\epsilon_b}.
\end{equation}
Let subscripts $0$ and $\infty$ denote the film's permittivity below and above the phonon frequency. Subtraction gives
\begin{equation}
G_\infty-G_0=\frac{(\epsilon_0-\epsilon_\infty)qc}{4\pi}P_\infty P_0 .
\label{overlap}
\end{equation}

\section{Static spectra}

Let $\Pi$ be the positive static electron response. An external potential energy $U$ induces density $-\Pi U_{\rm tot}$, so $U_{\rm tot}=U-G_0\Pi U_{\rm tot}=U/(1+G_0\Pi)$. By reciprocity, a unit charge at height $h$ acts on the electrons with strength $P_0u(h)$; its sign drops out on squaring. A sheet of $N$ charges per area at $h=0$ has the spectrum
\begin{equation}
W_c=\frac{NP_0^2}{(1+G_0\Pi)^2}.
\end{equation}

The other static source is a film filled with frozen neutral pairs, treated as isotropic dipoles. Let $D$ be their concentration times squared moment. Orientation averaging gives $(q^2u^2+u'^2)/3$ for the squared gradient, and
\begin{equation}
\int_0^L(q^2u^2+u'^2)\,dh=\frac{q^2}{\sinh^2qL}\int_0^L\cosh 2q(L-h)\,dh=qc .
\end{equation}
Hence $W_d=(D/3)\,qc\,P_0^2/(1+G_0\Pi)^2$.

\section{The phonon spectrum}

Consider a classical mode with coordinate $X$, stiffness $\kappa$ and coupling energy $\lambda X$ to a unit electron charge. Equipartition gives the variance $\lambda^2T/\kappa$ for the potential. Relaxation of the same mode lowers the static interaction by $\lambda^2/\kappa$. The potential variance is therefore $T$ times the difference between the unrelaxed and relaxed interactions. With static electron screening,
\begin{equation}
W_p=T\left[\frac{G_\infty}{1+G_\infty\Pi}-\frac{G_0}{1+G_0\Pi}\right]
=\frac{T(G_\infty-G_0)}{(1+G_\infty\Pi)(1+G_0\Pi)},
\end{equation}
since the terms $G_\infty G_0\Pi$ cancel in the numerator.

The mode frequency follows from $1+\Pi G=0$. The product $\Lambda(\epsilon)=(\epsilon c+\epsilon_b)(1+\Pi G)$ is linear in $\epsilon$. Inserting $\epsilon=\epsilon_\infty+(\epsilon_0-\epsilon_\infty)\omega_T^2/(\omega_T^2-\omega^2)$ and multiplying by $\omega_T^2-\omega^2$ yields
\begin{equation}
\Lambda_\infty(\omega_T^2-\Omega^2)+(\Lambda_0-\Lambda_\infty)\omega_T^2=0,
\qquad \frac{\Omega^2}{\omega_T^2}=\frac{\Lambda_0}{\Lambda_\infty}.
\end{equation}
Dividing $W_p$ by $W_d$, using \eqref{overlap} and $P_\infty/P_0=(\epsilon_0c+\epsilon_b)/(\epsilon_\infty c+\epsilon_b)$, gives
\begin{align}
\frac{W_p}{W_d}&=\frac{3T(\epsilon_0-\epsilon_\infty)}{4\pi D}\,
\frac{P_\infty(1+G_0\Pi)}{P_0(1+G_\infty\Pi)}
=\frac{3T(\epsilon_0-\epsilon_\infty)}{4\pi D}\frac{\Omega^2}{\omega_T^2},\label{dip}\\
\frac{W_p}{W_c}&=\frac{T(\epsilon_0-\epsilon_\infty)}{4\pi N}\,qc\,\frac{\Omega^2}{\omega_T^2}.\label{charge}
\end{align}

The missing premise fails here. In the classical, statically screened model, frozen dipoles reproduce the phonon's density dependence to the extent that $\Omega$ is constant over the active $q$ and $n$. For a charge sheet, the extra factor is $q\coth qL$. It tends to $1/L$ when $qL\ll1$, so charges also mimic phonons under a close gate. When $qL\gg1$ it tends to $q$, and mimicry needs an active $q$ that moves little with density.

\section{Rates and the role of temperature}

Assume that electron--electron collisions maintain a Fermi distribution drifting at velocity $\mathbf v$. Let $B$ be the phonon coupling spectrum and $\nu(\Omega)$ the lattice Bose number. For transitions $k\to k+q$ that absorb $\Omega$, less their reverse, the occupation factor is
\begin{equation}
\nu f_k(1-f_{k+q})-(\nu+1)f_{k+q}(1-f_k)=(f_k-f_{k+q})(\nu-\nu').
\end{equation}
Here $\nu'=\nu(\Omega-\mathbf v\cdot\mathbf q)$, because the drift shifts the energy difference seen by the distribution. To first order,
\begin{equation}
\nu-\nu'=\mathbf v\cdot\mathbf q\,\frac{d\nu}{d\Omega}=-\frac{\mathbf v\cdot\mathbf q}{4T\sinh^2(\Omega/2T)} .
\end{equation}
Define ${\rm Im}\chi=\pi g\int\frac{d^2k}{(2\pi)^2}(f_k-f_{k+q})\delta(E_{k+q}-E_k-\Omega)$. The golden-rule factor $2\pi B$ then supplies $2B\,{\rm Im}\chi$. Summing momentum $\mathbf q$, averaging $(\mathbf v\cdot\mathbf q)\mathbf q$ to $\mathbf vq^2/2$, and equating the force to $-nm\Gamma\mathbf v$ gives
\begin{equation}
\Gamma_p=\frac{1}{2nmT}\int\!\frac{d^2q}{(2\pi)^2}\frac{q^2}{2}
\frac{B\,{\rm Im}\chi(q,\Omega)}{\sinh^2(\Omega/2T)},\qquad B=\frac{\Omega W_p}{2T}.
\end{equation}
The value of $B$ follows from the oscillator variance $B(2\nu+1)\to2BT/\Omega$. For $\Omega\ll T$, $B/\sinh^2(\Omega/2T)\to2TW_p/\Omega$, and the result becomes the static-disorder rate
\begin{equation}
\Gamma=\frac1{nm}\int\!\frac{d^2q}{(2\pi)^2}\frac{q^2}{2}\,W(q)\lim_{\omega\to0}\frac{{\rm Im}\chi}{\omega}.
\end{equation}
A slow phonon therefore scatters as static disorder whose strength is proportional to $T$. For $T\ll\Omega$ in a degenerate gas, the rate of a sharp mode instead falls as $e^{-\Omega/T}/T$. A frozen population has neither prefactor, although screening and the thermal spread of electron energies still make its rate depend on temperature.

\section{A worked stack}

Take rough values for Si/SiO$_2$/HfO$_2$: $t=1.0$, $L=3.0$, $z_0=1.6$ nm; permittivities 11.7, 3.9 and 22, the last falling to 6.5 above a 12 meV transverse mode; $m=0.19$, $g=4$. The phonon rates below use a 1 meV linewidth and dynamic electron screening; together these change the sharp-mode, statically screened 300 K rate by at most about 3\%. The mobility due to the added scatterer alone, $\mu=1/(m\Gamma)$, is given in $10^3$ cm$^2$/Vs at 300 K:

\begin{center}
\begin{tabular}{cccc}
$n$ ($10^{12}$ cm$^{-2}$) & phonon & charge & dipole\\
2 & 17.2 & 15.2 & 16.5\\
5 & 48.2 & 49.3 & 48.8\\
10 & 126 & 143 & 132
\end{tabular}
\end{center}

Each static column has one fitted strength, held fixed over density. The charge fit, $2.5\times10^{12}$ cm$^{-2}$, misses the phonon mobility by a factor of at most 1.13, since $17.2/15.2\simeq143/126\simeq1.13$. The dipole fit misses by at most 4.3\%. Over 5--10$\times10^{12}$ cm$^{-2}$ alone, refitting reduces these errors to 5\% and 1.4\%.

The charge mismatch can be factored. Between the end densities, the ratio of phonon to charge rate rises by a factor of 1.28. Of this, a factor of 1.17 is the rise in the ratio of dipole to charge rate, which comes from $q\coth qL$ as the mean $q$ of charge scattering moves from 0.41 to 0.52 nm$^{-1}$. The remaining factor of 1.09 is the phonon-to-dipole drift; mode dispersion, inelasticity, linewidth and dynamic screening all enter it and are not separated here. Changing the oxide from 0.5 to 3 nm, with static screening and all else fixed, only lowers the charge error from 14.6\% to 13.5\%.

Temperature separates the fixed populations. At $5\times10^{12}$ cm$^{-2}$, cooling from 300 to 100 K raises the phonon mobility from 48,000 to 193,000 cm$^2$/Vs, while the fixed-charge value moves from 49,000 to 51,000. To follow the phonon, the charge would have to be 0.67, 1.7, 2.6 and $3.5\times10^{12}$ cm$^{-2}$ at 100, 200, 300 and 400 K. At 100 K alone, however, a refitted charge again matches the density dependence, to 15\%. A second density sweep does not help unless the fitted strength is carried from one temperature to the other.

\section{What this means for a real device}

The calculated mobilities are far above typical inversion-layer values of a few hundred cm$^2$/Vs. With a constant 400 cm$^2$/Vs background, the phonon lowers the total at $2\times10^{12}$ cm$^{-2}$ to $400/(1+400/17200)=391$ cm$^2$/Vs, or by 2.3\%. Phonon and charge versions of the total then differ by at most 0.3\%, mainly because both additions are small. A fall from 400 to 300 cm$^2$/Vs requires an added mobility of $1/(1/300-1/400)=1200$ cm$^2$/Vs. At $5\times10^{12}$ cm$^{-2}$ that is 40 times the calculated phonon rate, or about $10^{14}$ charges per cm$^2$. At this density, replacing the thin sheet by a variational subband of the same mean depth roughly doubles both rates and so halves these multiples. At the strengths and the 1 nm oxide used here, neither source explains such a loss, however well its density dependence fits. The phonon rate grows quickly as the oxide thins: with the variational subband at this density, the phonon mobility is about 25,000, 11,000 and 3,800 cm$^2$/Vs for 1, 0.5 and 0 nm of oxide, so the shortfall is much smaller for a thin interlayer.

The fitted charge is sparse, about one unit charge per 40 nm$^2$ of interface. The dipole fit demands far more defects: pairs of unit charges 0.3 nm apart would need a concentration of $1.5\times10^{21}$ cm$^{-3}$, several per cent of the HfO$_2$ formula units.

The assumed drifted distribution strongly affects the mobility due to an added scatterer alone. Without electron--electron collisions, the elastic Boltzmann solution at 300 K raises the charge mobility by factors of 2.95 and 1.90 at the lowest and highest densities, and that of the classical phonon by 2.50 and 1.75. The phonon factors treat collisions as elastic, which is a poor approximation for an 18 meV mode at 300 K: with its energy exchange included, they fall to about 1.5 and 1.3 for the sharp, statically screened mode. For that mode and a refitted charge, the end-to-end mismatch falls from 14\% to about 3\%. This figure depends on the screening: with the linewidth and dynamic screening kept, both factors are near 1.35 and the mismatch is about 10\%, opposite in sign to the drifted case. At $5\times10^{12}$ cm$^{-2}$ the charge factor falls from 2.40 at 300 K to 1.32 at 100 K. With neither electron--electron collisions nor other scatterers, the fixed-charge mobility would therefore drop by about two fifths on cooling, instead of staying nearly constant as in the drifted gas. The phonon mobility would still rise, by nearly a factor of three, so temperature separates the two in this limit as well. Behind a dominant background whose rate does not depend on energy, a small added rate returns to its drifted value even without electron--electron collisions.

Real inversion layers also occupy several subbands: a triangular-well estimate puts 58\% to 84\% of the electrons in the lowest one at 300 K. In the thin-sheet model, letting the electron depth follow density raises the statically screened charge error from 14\% to 19\%. With static screening, a harder HfO$_2$ mode near 48 meV would add about 15\% to the soft-mode rate at $5\times10^{12}$ cm$^{-2}$; with dynamic screening the addition is nearer one fifth.

\section{Requested revision}

The room-temperature fit supports the statement that remote phonons are compatible with the density dependence. To go further, the argument should fit one static strength at one temperature, predict the added rate at another, and subtract a reference-device rate measured at each temperature. The subtraction assumes that the background scattering is the same in both devices. This is not exact, because the gate stack also screens charges at the Si surface. At $5\times10^{12}$ cm$^{-2}$ and 300 K, a charge at the Si/SiO$_2$ interface scatters about one twentieth less in the stack above than under 1.5 nm of SiO$_2$, and about one fifth less than under 4 nm. In the thin-sheet model, the larger change equals the small added phonon rate once there are about $5\times10^{11}$ such charges per cm$^2$; the smaller change needs about five times as many. The subtraction also assumes that rates add, as they do for a drifted distribution; otherwise the extracted rate depends on how the background scattering varies with energy. It must also constrain the charge population independently, because trapping that varies fivefold between 100 and 400 K could follow the phonon curve. A threshold-voltage shift gives only part of that constraint: charges of opposite sign cancel in the shift but add in the scattering. Finally, the absolute rate must account for the observed loss. The numerical output below gives the remaining densities and temperatures.

\section*{Table of computed values}
\begin{verbatim}
Rough inputs: SiO2 1.0 nm, HfO2 3.0 nm, electron depth 1.6 nm
eps Si 11.7, SiO2 3.9, HfO2 static 22.0, above soft mode 6.5
TO energy 12.0 meV, damping 1.0 meV; mass 0.19 m_e, spin-valley factor 4
Screened mode at q=0.2 nm^-1, n=5e12 cm^-2, 300 K: 17.77 meV
Screened mode at q=0.5 nm^-1, n=5e12 cm^-2, 300 K: 18.18 meV
Screened mode at q=1.0 nm^-1, n=5e12 cm^-2, 300 K: 18.65 meV
300 K added mobility, cm2/Vs: phonon dynamic / phonon static-screen / charge fit / dipole fit
 n=2e+12 cm^-2: 17195.8 / 16926.5 / 15218.9 / 16483.3
 n=3e+12 cm^-2: 26243.6 / 25836.2 / 24795.5 / 25849.9
 n=5e+12 cm^-2: 48174.2 / 47179.3 / 49315.4 / 48831.3
 n=7e+12 cm^-2: 75288.5 / 73325.3 / 81042.0 / 77493.8
 n=1e+13 cm^-2: 126442.3 / 122585.0 / 142866.7 / 131907.4
Fitted sheet charge 2.529e+12 cm^-2; dipole strength 0.1377 e^2/nm
Pair concentration for 0.3 nm separation: 1.53e+21 cm^-3
Best worst-case factor error, 2-10e12: charge 13.0 %, dipole 4.3 %
Same, 5-10e12 only: charge 5.1 %, dipole 1.4 %
End-to-end d ln(mu)/d ln(n), phonon/charge/dipole: 1.240 / 1.391 / 1.292
Charge-rate mean q at n=2e+12 cm^-2: 0.412 nm^-1
Charge-rate mean q at n=1e+13 cm^-2: 0.524 nm^-1
With 400 cm2/Vs background, largest total-mobility difference, charge: 0.3 %
With 400 cm2/Vs background, largest total-mobility difference, dipole: 0.1 %
n=5e12 cm^-2: phonon / fixed charge / fixed dipole mobility, cm2/Vs; needed charge
 100 K: 193349.4 / 50871.6 / 48890.6; 6.654e+11 cm^-2
 200 K: 74273.7 / 49185.0 / 48038.5; 1.675e+12 cm^-2
 300 K: 48174.2 / 49315.4 / 48831.3; 2.589e+12 cm^-2
 400 K: 36714.0 / 50183.5 / 50272.4; 3.457e+12 cm^-2
100 K refit errors: charge 15.3 %, dipole 4.1 %
Refit strength 100 K/300 K: charge 0.252, dipole 0.247
Charge error at 300 K, static screening, SiO2 0.5 nm: 14.6 %
Charge error at 300 K, static screening, SiO2 1.0 nm: 13.9 %
Charge error at 300 K, static screening, SiO2 3.0 nm: 13.5 %
Variational depth 1.93 to 1.40 nm (depletion 1e+12 cm^-2); charge error becomes 18.6 %
Lowest-subband share, triangular well, 300 K, n=2e+12 cm^-2: 57.5 %
 Elastic exact/force-balance mobility: charge 2.952, classical phonon 2.495
 Fermi energy at zero T / kT(300 K): 0.49
Lowest-subband share, triangular well, 300 K, n=1e+13 cm^-2: 83.9 %
 Elastic exact/force-balance mobility: charge 1.900, classical phonon 1.754
 Fermi energy at zero T / kT(300 K): 2.44
Dynamic/static-screen phonon rate, 300 K: 0.969 to 0.984
Omitted 48 meV HfO2 mode / soft-mode rate, 5e12 cm^-2, 300 K: 0.154
SiO2 field at 1e13 cm^-2: 5.10 MV/cm
Flat-barrier WKB transmission (3.1 eV, 0.5 m_e; 1.5 eV, 0.2 m_e): 1.4e-13
\end{verbatim}
